# Defect relaxation driven by dispersive hydrogen diffusion in amorphous silicon: a numerical check

```python
"""Result under test: if the hydrogen diffusivity in a-Si:H falls as
D(t) = D_ref (t/t_ref)^(-alpha), 0 < alpha < 1, the excess defect density
decays as exp[-(t/tau)^beta], with beta = 1 - alpha and
tau = t_ref [beta/(k_ref t_ref)]^(1/beta), k_ref = 6 c p D_ref/a^2.
a: jump length; c: fraction of sites holding hydrogen;
p = p_heal + p_break: conversion probabilities per hydrogen arrival;
W: density of sites that can be a weak bond or a defect.
All parameters are round model values. D_ref is about a hundred times or
more above the diffusivity of undoped a-Si:H at 470 K, so the tau of minutes
found here is not typical of undoped films.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.integrate import quad, solve_ivp
from scipy.special import gamma, ive

NM2_PER_CM2 = 1e14
NM3_PER_CM3 = 1e21
temperature = 470.0            # K
alpha = 0.25
D_ref = 1e-16                  # cm^2/s at t_ref
t_ref = 1000.0                 # s
a = 0.3                        # nm
c = 0.1
p_heal, p_break = 0.05, 5e-5
W = 1e19                       # cm^-3
N_start = 1e17                 # cm^-3

beta = 1 - alpha
p = p_heal + p_break
N_eq = p_break * W / p
kT = k_boltzmann * temperature / e_charge


def jump_rate(t, exponent=alpha):
    return 6 * D_ref * NM2_PER_CM2 / a**2 * (t / t_ref) ** (-exponent)


k_ref = c * p * jump_rate(t_ref)


def tau_formula(rate_at_ref):
    return t_ref * (beta / (rate_at_ref * t_ref)) ** (1 / beta)


tau = tau_formula(k_ref)


def relax(exponent, t_begin, times):
    """Excess fraction from the two-way rate equation, integrated in ln t."""
    def slope(log_t, n):
        t = np.exp(log_t)
        arrivals = c * jump_rate(t, exponent)
        return -t * arrivals * (p_heal * n - p_break * (W / N_start - n))
    logs = np.log(np.asarray(times, dtype=float))
    sol = solve_ivp(slope, (np.log(t_begin), logs[-1]), [1.0], t_eval=logs,
                    method="DOP853", rtol=1e-11, atol=1e-13)
    assert sol.success
    return (sol.y[0] - N_eq / N_start) / (1 - N_eq / N_start)


# Main law: values, then the exponent for several alpha (0 is ordinary D).
test_times = tau * np.array([0.1, 1.0, 3.0])
numeric = relax(alpha, 1e-12, test_times)
assert np.allclose(numeric, np.exp(-(test_times / tau) ** beta), atol=1e-7)
measured_exponents = {}
for trial in (0.0, 0.1, 0.25, 0.5):
    left = relax(trial, 1e-12, [10.0, 100.0])
    found = np.log(np.log(left[1]) / np.log(left[0])) / np.log(10)
    measured_exponents[trial] = found
    assert abs(found - (1 - trial)) < 1e-5

# Limiting cases alpha = 1 and alpha > 1, started at a finite time.
power_left = relax(1.0, 10.0, [20.0])[0]
assert abs(power_left / 2 ** (-k_ref * t_ref) - 1) < 1e-6
plateau_start = 1e5
plateau = relax(1.5, plateau_start, [1e13])[0]
plateau_law = np.exp(-k_ref * t_ref**1.5 * plateau_start**-0.5 / 0.5)
assert abs(plateau / plateau_law - 1) < 2e-4   # finite end time

# Mean square displacement from the jump master equation along one axis.
sites = np.arange(-80, 81)


def axis_slope(log_t, prob):
    t = np.exp(log_t)
    hops = np.roll(prob, 1) + np.roll(prob, -1) - 2 * prob
    return t * jump_rate(t) / 6 * hops


walk = solve_ivp(axis_slope, (np.log(1e-9), np.log(tau)),
                 (sites == 0).astype(float), rtol=1e-8, atol=1e-12)
assert walk.success
msd = 3 * a**2 * np.sum(sites**2 * walk.y[:, -1])
D_tau = D_ref * (tau / t_ref) ** (-alpha)
msd_law = 6 * D_tau * NM2_PER_CM2 * tau / beta
assert abs(msd / msd_law - 1) < 1e-5
jumps_at_tau = quad(jump_rate, 0, tau)[0]
assert abs(jumps_at_tau * c * p - 1) < 1e-6

# Mean relaxation time: integral of the decay, with t = tau * y.
mean_time = tau * quad(lambda y: np.exp(-y**beta), 0, np.inf)[0]
assert abs(mean_time / (tau * gamma(1 + 1 / beta)) - 1) < 1e-6

# Returns of hydrogen after failed visits: cubic lattice, one target site.
# Time is counted in mean jumps; the field is hydrogen density over c.
cut = 200.0
visits = quad(lambda x: 2 * x * ive(0, x * x / 3) ** 3, 0, cut, limit=300)[0]
visits += 2 * (3 / (2 * np.pi)) ** 1.5 / cut
return_probability = 1 - 1 / visits
late_factor = 1 / (1 + p * return_probability / (1 - return_probability))
step_count = 800
du = 1 / (c * p) / step_count
field = np.ones((41, 41, 41))
lattice_exponent = 0.0
for _ in range(step_count):
    near = sum(np.roll(field, s, axis=x) for x in range(3) for s in (1, -1)) / 6
    arriving = near[0, 0, 0]
    field = field + du * (near - field)
    field[0, 0, 0] -= du * p * arriving
    lattice_exponent += du * c * p * arriving
# The late value is approached as the inverse root of the jump number.
approach = p * 2 * (3 / (2 * np.pi)) ** 1.5 * np.sqrt(c * p)
assert abs(arriving - late_factor - approach) < 5e-4
assert late_factor < lattice_exponent < 1

# A wait between the start of the clock and the start of relaxation.
warmup = 10.0


def waited_law(wait, elapsed):
    return np.exp(-((wait + elapsed) ** beta - wait**beta) / tau**beta)


after_warmup = relax(alpha, warmup, [warmup + tau])[0]
after_long_wait = relax(alpha, tau, [2 * tau])[0]
assert abs(after_warmup - waited_law(warmup, tau)) < 1e-8
assert abs(after_long_wait - waited_law(tau, tau)) < 1e-8
early = relax(alpha, tau, [1.001 * tau, 1.01 * tau])
early_exponent = np.log10(np.log(early[1]) / np.log(early[0]))
assert abs(early_exponent - 1) < 0.005


# Diffusivity held constant before t_low and after t_high.
def cut_exponent(t_end, t_low, t_high):
    edges = [0.0] + [x for x in (t_low, t_high) if 0 < x < t_end] + [t_end]
    return sum(quad(lambda t: c * p * jump_rate(min(max(t, t_low), t_high)),
                    lo, hi)[0] for lo, hi in zip(edges[:-1], edges[1:]))


t_short = 1.0
short_cut = cut_exponent(tau, t_short, 1e9)
assert abs(short_cut - (1 - alpha * (t_short / tau) ** beta)) < 1e-7
flat_left = np.exp(-cut_exponent(5 * tau, 1e-9, 2 * tau))
flat_law = np.exp(-2**beta * (1 + beta * (5 / 2 - 1)))
assert abs(flat_left - flat_law) < 1e-6

# Temperature error of 1 K, with a rough activation energy and fixed alpha.
activation = 1.5               # eV
kT_hot = kT * (temperature + 1) / temperature
tau_hot = tau_formula(k_ref * np.exp(activation * (1 / kT - 1 / kT_hot)))

# Gaussian spread of healing barriers.
barrier_spread = 0.02          # eV
nodes, weights = np.polynomial.hermite.hermgauss(60)
rate_factors = np.exp(np.sqrt(2) * nodes * barrier_spread / kT)


def spread_left(x):
    return np.sum(weights * np.exp(-x * rate_factors)) / np.sqrt(np.pi)


h = 1e-3
spread_slope = (np.log(-np.log(spread_left(np.exp(h))))
                - np.log(-np.log(spread_left(np.exp(-h))))) / (2 * h)
assert spread_slope < 0.99     # stretching without dispersive diffusion

n_hydrogen = c / a**3 * NM3_PER_CM3
print(f"temperature {temperature:.0f} K, kT {kT:.4f} eV")
print(f"alpha {alpha:.2f}, beta {beta:.2f}")
print(f"D at {t_ref:.0f} s: {D_ref:.1e} cm^2/s")
print(f"jump length {a:.1f} nm, hydrogen site fraction {c:.2f}")
print(f"hydrogen density {n_hydrogen:.2e} cm^-3")
print(f"p_heal {p_heal:.3f}, p_break {p_break:.1e}, sum {p:.5f}")
print(f"convertible sites W {W:.1e} cm^-3")
print(f"N at start {N_start:.1e}, N_eq {N_eq:.3e} cm^-3")
print(f"jump rate at t_ref {jump_rate(t_ref):.4f} 1/s")
print(f"relaxation rate k at t_ref {k_ref:.5f} 1/s")
print(f"k_ref t_ref {k_ref * t_ref:.4f}")
print(f"tau {tau:.1f} s = {tau / 60:.2f} min")
print(f"half time {tau * np.log(2) ** (1 / beta):.1f} s")
print(f"time to 1 percent excess {tau * np.log(100) ** (1 / beta):.0f} s")
print(f"mean relaxation time {mean_time:.1f} s")
print(f"tau if averaged D is misused {tau * beta ** (1 / beta):.1f} s")
print(f"D at tau {D_tau:.3e} cm^2/s")
print(f"jumps per hydrogen atom at tau {jumps_at_tau:.1f}")
print(f"rms displacement at tau {np.sqrt(msd):.2f} nm")
sample_times = [10.0, 100.0, 1000.0]
for t, left in zip(sample_times, relax(alpha, 1e-12, sample_times)):
    density = N_eq + left * (N_start - N_eq)
    print(f"t {t:.0f} s: excess fraction {left:.4f}, N {density:.3e} cm^-3,"
          f" plain exponential {np.exp(-t / tau):.4f}")
for trial, found in measured_exponents.items():
    print(f"alpha {trial:.2f}: exponent from rate equation {found:.5f}")
print(f"alpha 1, 10 s to 20 s: excess fraction {power_left:.4f}")
print(f"alpha 1.5, start {plateau_start:.0e} s: plateau {plateau:.4f}")
print("Neglected effects")
print(f"return probability, cubic lattice {return_probability:.4f}")
print(f"late rate factor from returns {late_factor:.4f}")
print(f"decay exponent at tau with returns {lattice_exponent:.4f} (law: 1)")
print(f"starting defects per hydrogen atom {N_start / n_hydrogen:.1e}")
print(f"excess fraction at tau, no wait {numeric[1]:.4f}")
print(f"same after {warmup:.0f} s wait {after_warmup:.4f}")
print(f"same after wait of tau {after_long_wait:.4f}")
print(f"early exponent after wait of tau {early_exponent:.4f}")
print(f"D constant before {t_short:.0f} s: exponent at tau {short_cut:.4f}")
print(f"excess fraction at 5 tau, law {np.exp(-5**beta):.4f}")
print(f"same if D is constant after 2 tau {flat_left:.4f}")
print(f"rough activation energy of D {activation:.1f} eV")
print(f"tau at 1 K higher {tau_hot:.1f} s, ratio {tau_hot / tau:.4f}")
print(f"barrier spread (standard deviation) {barrier_spread:.2f} eV")
print(f"excess fraction at tau with spread {spread_left(1.0):.4f}")
print(f"apparent exponent at tau with spread {beta * spread_slope:.4f}")
print(f"same spread, constant D: apparent exponent {spread_slope:.4f}")
print("no test failed")
```

Running it gives:

```
temperature 470 K, kT 0.0405 eV
alpha 0.25, beta 0.75
D at 1000 s: 1.0e-16 cm^2/s
jump length 0.3 nm, hydrogen site fraction 0.10
hydrogen density 3.70e+21 cm^-3
p_heal 0.050, p_break 5.0e-05, sum 0.05005
convertible sites W 1.0e+19 cm^-3
N at start 1.0e+17, N_eq 9.990e+15 cm^-3
jump rate at t_ref 0.6667 1/s
relaxation rate k at t_ref 0.00334 1/s
k_ref t_ref 3.3367
tau 136.7 s = 2.28 min
half time 83.8 s
time to 1 percent excess 1047 s
mean relaxation time 162.7 s
tau if averaged D is misused 93.1 s
D at tau 1.645e-16 cm^2/s
jumps per hydrogen atom at tau 199.8
rms displacement at tau 4.24 nm
t 10 s: excess fraction 0.8688, N 8.819e+16 cm^-3, plain exponential 0.9294
t 100 s: excess fraction 0.4533, N 5.079e+16 cm^-3, plain exponential 0.4811
t 1000 s: excess fraction 0.0117, N 1.104e+16 cm^-3, plain exponential 0.0007
alpha 0.00: exponent from rate equation 1.00000
alpha 0.10: exponent from rate equation 0.90000
alpha 0.25: exponent from rate equation 0.75000
alpha 0.50: exponent from rate equation 0.50000
alpha 1, 10 s to 20 s: excess fraction 0.0990
alpha 1.5, start 1e+05 s: plateau 0.5131
Neglected effects
return probability, cubic lattice 0.3405
late rate factor from returns 0.9748
decay exponent at tau with returns 0.9790 (law: 1)
starting defects per hydrogen atom 2.7e-05
excess fraction at tau, no wait 0.3679
same after 10 s wait 0.4010
same after wait of tau 0.5057
early exponent after wait of tau 0.9995
D constant before 1 s: exponent at tau 0.9937
excess fraction at 5 tau, law 0.0353
same if D is constant after 2 tau 0.0280
rough activation energy of D 1.5 eV
tau at 1 K higher 123.1 s, ratio 0.9005
barrier spread (standard deviation) 0.02 eV
excess fraction at tau with spread 0.3698
apparent exponent at tau with spread 0.6703
same spread, constant D: apparent exponent 0.8938
no test failed
```
